# The s × E Current Required by the Minimally Coupled Spin-Orbit Term: a numerical check

```python
"""
Result under test: the spin-orbit term of a particle of charge q, mass m,
    H_SO = -lam (s x E).(p - q A),   lam = q / (2 m^2 c^2),
carries the particle current  J_SO = -lam S x E,  S = psi^+ s psi.
This current follows from -d<H>/dA and is required by continuity.
With p in place of p - q A the term is not gauge covariant.
s = hbar sigma/2, E = -grad phi (static), V = q phi, Pi = sigma.(p - q A).
The three-dimensional tests use arbitrary values of hbar, m, q and c.
The worked example is an electron on a ring, in Hartree atomic units.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

# ---- Reduction of a Dirac-type matrix to its upper block, order 1/c^2 ----
rng = np.random.default_rng(4)


def random_hermitian(size):
    a = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    return (a + a.conj().T) / 4


P_test, V_test = random_hermitian(5), random_hermitian(5)


def reduction_error(c, with_commutator=True):
    dirac = np.block([[V_test, c * P_test],
                      [c * P_test, V_test - 2 * c**2 * np.eye(5)]])
    P2 = P_test @ P_test
    reduced = V_test + P2 / 2 - P2 @ P2 / (8 * c**2)
    if with_commutator:
        inner = P_test @ V_test - V_test @ P_test
        reduced = reduced - (P_test @ inner - inner @ P_test) / (8 * c**2)
    return np.linalg.norm(np.linalg.eigvalsh(dirac)[5:]
                          - np.linalg.eigvalsh(reduced))


error_ratio = reduction_error(20.0) / reduction_error(40.0)
assert 13 < error_ratio < 19          # remaining error falls as 1/c^4
assert reduction_error(40.0, False) > 10 * reduction_error(40.0)

# ---- Three-dimensional operators acting on an explicit spinor ----
X = sp.symbols("x y z", real=True)
x, y, z = X
HB, M, Q, C = (sp.Rational(13, 10), sp.Rational(7, 5),
               sp.Rational(-9, 10), sp.Rational(3, 2))
LAM = Q / (2 * M**2 * C**2)
sigma = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]
spin = [HB * m / 2 for m in sigma]
A0 = [y * z / 3, -x / 2 + z**2 / 5, x * y / 4]
phi = x**2 + x * y / 2 - y * z**2 / 3 + z / 2
V = Q * phi
E = [-sp.diff(phi, r) for r in X]
psi = sp.exp(-(x**2 + y**2 + z**2) / 2) * sp.Matrix(
    [1 + sp.I * x + y * z / 2, z - sp.I * y / 2 + x / 3])
ZERO = sp.zeros(2, 1)


def kinetic_momentum(f, A, k):
    return -sp.I * HB * f.diff(X[k]) - Q * A[k] * f


def Pi(f, A):
    return sum((sigma[k] * kinetic_momentum(f, A, k) for k in range(3)), ZERO)


def double_commutator_term(f, A):
    total = Pi(Pi(V * f, A), A) - 2 * Pi(V * Pi(f, A), A) + V * Pi(Pi(f, A), A)
    return -total / (8 * M**2 * C**2)


def hamiltonian(f, A):
    return V * f + Pi(Pi(f, A), A) / (2 * M) + double_commutator_term(f, A)


s_cross_E = [spin[(k + 1) % 3] * E[(k + 2) % 3]
             - spin[(k + 2) % 3] * E[(k + 1) % 3] for k in range(3)]


def spin_orbit(f, A):
    return -LAM * sum((s_cross_E[k] * kinetic_momentum(f, A, k)
                       for k in range(3)), ZERO)


def evaluate(expressions, points):
    func = sp.lambdify(X, list(expressions), "numpy", cse=True)
    ones = np.ones(points.shape[1])
    return np.array([v * ones for v in func(*points)], dtype=complex)


points = rng.uniform(-1, 1, size=(3, 12))
div_E = sum(sp.diff(E[k], X[k]) for k in range(3))
darwin = -Q * HB**2 * div_E / (8 * M**2 * C**2) * psi
assert np.allclose(evaluate(double_commutator_term(psi, A0), points),
                   evaluate(darwin + spin_orbit(psi, A0), points), atol=1e-10)

# ---- Gauge covariance, and its failure with the bare momentum ----
chi = x * y / 3 + z**2 * x / 4 + y / 2
grad_chi = [sp.diff(chi, r) for r in X]
U = sp.exp(sp.I * Q * chi / HB)
A_new = [A0[k] + grad_chi[k] for k in range(3)]
assert np.allclose(evaluate(hamiltonian(U * psi, A_new), points),
                   evaluate(U * hamiltonian(psi, A0), points), atol=1e-9)
no_A = [0, 0, 0]
bare_mismatch = evaluate(spin_orbit(U * psi, no_A)
                         - U * spin_orbit(psi, no_A), points)
predicted = -LAM * Q * sum((s_cross_E[k] * grad_chi[k] * U * psi
                            for k in range(3)), ZERO)
assert np.allclose(bare_mismatch, evaluate(predicted, points), atol=1e-10)
assert np.max(np.abs(bare_mismatch)) > 1e-3

# ---- Local continuity with the derived currents ----
S = [(psi.H * spin[k] * psi)[0] for k in range(3)]
J_orb, J_mag, J_so = [], [], []
for k in range(3):
    i, j = (k + 1) % 3, (k + 2) % 3
    overlap = (psi.H * kinetic_momentum(psi, A0, k))[0]
    J_orb.append((overlap + sp.conjugate(overlap)) / (2 * M))
    J_mag.append((sp.diff(S[j], X[i]) - sp.diff(S[i], X[j])) / M)
    J_so.append(-LAM * (S[i] * E[j] - S[j] * E[i]))


def divergence(J):
    expr = sum(sp.diff(J[k], X[k]) for k in range(3))
    return evaluate([expr], points)[0].real


psi_values = evaluate(psi, points)
H_values = evaluate(hamiltonian(psi, A0), points)
density_rate = 2 * np.sum(psi_values.conj() * H_values, axis=0).imag / float(HB)
without_so = density_rate + divergence(J_orb) + divergence(J_mag)
assert np.allclose(without_so + divergence(J_so), 0, atol=1e-10)
assert np.max(np.abs(without_so)) > 1e-3
assert np.allclose(divergence(J_mag), 0, atol=1e-10)

# ---- Current as the response of the energy to the vector potential ----
node, weight = np.polynomial.hermite.hermgauss(12)
grid = np.array(np.meshgrid(node, node, node, indexing="ij")).reshape(3, -1)
volume = np.einsum("i,j,k->ijk", weight, weight, weight).ravel()
volume = volume * np.exp(np.sum(grid**2, axis=0))
psi_grid = evaluate(psi, grid)
delta_A = [y / 2 + x * z / 3, z - x**2 / 4, x / 3 + y * z / 5]


def energy(sign):
    A = [A0[k] + sign * delta_A[k] for k in range(3)]
    H_psi = evaluate(hamiltonian(psi, A), grid)
    return np.sum(volume * np.sum(psi_grid.conj() * H_psi, axis=0)).real


def current_work(J):
    expr = Q * sum(J[k] * delta_A[k] for k in range(3))
    return np.sum(volume * evaluate([expr], grid)[0]).real


# The energy is quadratic in A, so this central difference has no step error.
response = (energy(-1) - energy(1)) / 2
parts = [current_work(J) for J in (J_orb, J_mag, J_so)]
assert abs(response - sum(parts)) < 1e-8 * (1 + abs(response))
assert abs(parts[2]) > 1e-4

# ---- Worked example: ring threaded by flux, atomic units ----
c_au = 1 / const.fine_structure
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
speed_unit = const.physical_constants["atomic unit of velocity"][0]
nA = const.e * hartree / const.hbar * 1e9
meV = hartree / const.e * 1e3
R, E0, modulation = 2.0, 1.0, 0.5
u0 = E0 / (4 * c_au**2)
n = np.arange(-20, 21)
u_matrix = u0 * (np.eye(n.size) + modulation / 2
                 * (np.eye(n.size, k=1) + np.eye(n.size, k=-1)))


def ring_hamiltonian(flux, spin_sign=1, minimal=True):
    """flux in units of h/e; minimal=False keeps bare p in spin-orbit term."""
    kinetic = np.diag((n + flux) / R)
    coupled = kinetic if minimal else np.diag(n / R)
    return kinetic @ kinetic / 2 + spin_sign * (
        u_matrix @ coupled + coupled @ u_matrix) / 2


def levels(flux, **options):
    return np.linalg.eigvalsh(ring_hamiltonian(flux, **options))[:5]


def flux_current(**options):
    step = 1e-3
    slope = (levels(step, **options)[0] - levels(-step, **options)[0])
    return -slope / (2 * step) / (2 * np.pi)


current_up = flux_current()
current_down = flux_current(spin_sign=-1)
current_bare = flux_current(minimal=False)
vector = np.linalg.eigh(ring_hamiltonian(0.0))[1][:, 0]
theta = np.linspace(0, 2 * np.pi, 240, endpoint=False)
waves = np.exp(1j * np.outer(theta, n)) / np.sqrt(2 * np.pi * R)
psi_ring = waves @ vector
orbital = -(psi_ring.conj() * (waves @ (n / R * vector))).real
u_theta = u0 * (1 + modulation * np.cos(theta))
spin_part = -u_theta * np.abs(psi_ring)**2
total = orbital + spin_part
estimate = -u0 / (2 * np.pi * R)
assert np.ptp(total) < 1e-6 * abs(estimate)
assert np.ptp(orbital) > 0.5 * abs(estimate)
assert abs(total.mean() - current_up) < 1e-5 * abs(estimate)
assert abs(current_up - estimate) < 1e-3 * abs(estimate)
assert abs(current_up + current_down) < 1e-5 * abs(estimate)
assert abs(current_bare) < 1e-3 * abs(estimate)
period_error = np.max(np.abs(levels(1.0) - levels(0.0)))
bare_shift = levels(1.0, minimal=False)[0] - levels(0.0, minimal=False)[0]
assert period_error < 1e-11
assert abs(bare_shift + u0 / R) < 1e-3 * u0 / R

print(f"Dirac reduction: error ratio, c doubled = {error_ratio:.2f}")
print(f"3D test, energy response to A = {response:.6f} (test units)")
for name, value in zip(("orbital", "magnetization", "s x E"), parts):
    print(f"  part from {name} current = {value:.6f} (test units)")
print(f"3D test, largest continuity defect without s x E current = "
      f"{np.max(np.abs(without_so)):.4f} (test units)")
print(f"speed of light = {c_au:.3f} a.u.")
print(f"ring radius = {R:.1f} bohr = {R * bohr * 1e10:.4f} angstrom")
print(f"mean radial field = {E0:.1f} a.u. = "
      f"{E0 * hartree / (const.e * bohr):.4e} V/m")
print(f"relative field modulation = {modulation:.1f}")
print(f"mean spin-orbit drift speed = {u0:.4e} a.u. = "
      f"{u0 * speed_unit:.3f} m/s")
print("charge currents, spin up, zero flux (nA):")
for index in (0, 60, 120):
    print(f"  angle {np.degrees(theta[index]):.0f} deg: orbital "
          f"{orbital[index] * nA + 0.0:.3f}, s x E "
          f"{spin_part[index] * nA:.3f}, total {total[index] * nA:.3f}")
print(f"-dE/dflux, spin up = {current_up * nA:.3f} nA")
print(f"-dE/dflux, spin down = {current_down * nA:.3f} nA")
print(f"first-order estimate, spin up = {estimate * nA:.3f} nA")
print(f"-dE/dflux with bare p, magnitude = {abs(current_bare) * nA:.3f} nA")
print(f"largest level change over one flux quantum = "
      f"{period_error * meV:.1e} meV")
print(f"false ground-level shift with bare p = {bare_shift:.4e} hartree = "
      f"{bare_shift * meV:.4f} meV")
print("all good")
```

Running it gives:

```
Dirac reduction: error ratio, c doubled = 15.89
3D test, energy response to A = 1.609277 (test units)
  part from orbital current = 1.404915 (test units)
  part from magnetization current = 0.302156 (test units)
  part from s x E current = -0.097795 (test units)
3D test, largest continuity defect without s x E current = 0.0810 (test units)
speed of light = 137.036 a.u.
ring radius = 2.0 bohr = 1.0584 angstrom
mean radial field = 1.0 a.u. = 5.1422e+11 V/m
relative field modulation = 0.5
mean spin-orbit drift speed = 1.3313e-05 a.u. = 29.124 m/s
charge currents, spin up, zero flux (nA):
  angle 0 deg: orbital 3.509, s x E -10.526, total -7.017
  angle 90 deg: orbital -0.000, s x E -7.017, total -7.017
  angle 180 deg: orbital -3.509, s x E -3.509, total -7.017
-dE/dflux, spin up = -7.017 nA
-dE/dflux, spin down = 7.017 nA
first-order estimate, spin up = -7.017 nA
-dE/dflux with bare p, magnitude = 0.000 nA
largest level change over one flux quantum = 4.6e-10 meV
false ground-level shift with bare p = -6.6565e-06 hartree = -0.1811 meV
all good
```
